# Scattering in the Image-Force Well and the Field Dependence of Photoemission Yield: a numerical check

```python
# RESULT UNDER TEST: internal photoemission over an image-force barrier.
# At fixed excess energy above the lowered barrier,
#   ln(yield) = constant - sqrt(a/q)/path_length * field**(-1/2),
# if loss per unit path is constant, carriers move along the normal, every
# collision before the barrier maximum is fatal, and the source factor
# depends on the excess only.
# Symbols: a = q^2/(16 pi eps), the image-energy coefficient (eV nm);
# top = position of the barrier maximum; lowering = 2 sqrt(a q field);
# W = barrier top measured from the bottom of the metal band.
# Internal units: eV, nm, fs, V/nm. Printed fields are in MV/cm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

q = const.e
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9      # V nm
hbar = const.hbar / q * 1e15                         # eV fs
electron_mass = const.m_e / q * 1e12                 # eV fs^2 / nm^2

barrier, eps_r, eps_static = 3.7, 2.1, 3.9
path_length, excess, fermi = 3.0, 0.3, 9.0
mass_ratio, temperature, thickness = 0.5, 300.0, 50.0
phonon, breakdown = 0.15, 10.0
mass = mass_ratio * electron_mass
thermal = const.k * temperature / q
a = coulomb / (4 * eps_r)
fields_mv = np.array([0.25, 0.35, 0.5, 0.7, 1.0])
fields = 0.1 * fields_mv
inverse_root = fields_mv ** -0.5
tops = np.sqrt(a / fields)
lowerings = 2 * np.sqrt(a * fields)
photons = barrier - lowerings + excess
start = a / (barrier + fermi)


def potential(x, field):
    return barrier - a / x - field * x


def well_depth(u, lowering):
    """Barrier maximum minus local band edge, at u = x/top."""
    return 0.5 * lowering * (1 - u) ** 2 / u


def source(lowering, delta):
    """Escaping fraction per absorbed photon, without loss in the well."""
    W = fermi + barrier - lowering
    photon = barrier - lowering + delta
    return (np.sqrt(W + delta) - np.sqrt(W)) ** 2 / (2 * photon)


def apparent_length(log_yield):
    slope = np.polyfit(inverse_root, log_yield, 1)[0]
    return -np.sqrt(a / 0.1) / slope


# Image energy from the charge induced on a conducting plane.
def image_force(x):
    def ring(r):
        sigma = x / (2 * np.pi * (x * x + r * r) ** 1.5)
        return sigma * 2 * np.pi * r * x / (x * x + r * r) ** 1.5
    return coulomb / eps_r * quad(ring, 0, np.inf)[0]


work = quad(image_force, 1.0, 3.0)[0]
assert abs(work / (a * (1 - 1 / 3)) - 1) < 1e-6

# Barrier maximum, lowering, well shape and curvature from the potential.
numeric_tops = []
for field, top, lowering in zip(fields, tops, lowerings):
    found = minimize_scalar(lambda x: -potential(x, field),
                            bounds=(0.1, 10), method="bounded",
                            options={"xatol": 1e-10})
    numeric_tops.append(found.x)
    assert abs(found.x / top - 1) < 1e-5
    assert abs(barrier + found.fun - lowering) < 1e-9
    depth = -found.fun - potential(0.4 * top, field)
    assert abs(depth - well_depth(0.4, lowering)) < 1e-9
    h = 1e-3 * top
    bend = (potential(top + h, field) - 2 * potential(top, field)
            + potential(top - h, field)) / h ** 2
    assert abs(-bend * top ** 2 / lowering - 1) < 1e-4


# Newtonian flight through the well with loss rate speed/path_length.
def flight(field, top, normal_excess):
    height = potential(top, field) - potential(start, field)
    speed = np.sqrt(2 * (normal_excess + height) / mass)

    def motion(t, y):
        return [y[1], -(a / y[0] ** 2 - field) / mass, -y[1] / path_length]

    def arrival(t, y):
        return y[0] - top
    arrival.terminal = True
    arrival.direction = 1
    run = solve_ivp(motion, (0, 500), [start, speed, 0.0], method="DOP853",
                    events=arrival, rtol=1e-10, atol=1e-12)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][2]


def transit_time(top, lowering, normal_excess):
    return top * quad(lambda u: 1 / np.sqrt(
        2 * (normal_excess + well_depth(u, lowering)) / mass), 0, 1)[0]


slow = np.array([flight(f, x, excess / 3)
                 for f, x in zip(fields, numeric_tops)])
fast = np.array([flight(f, x, excess)
                 for f, x in zip(fields, numeric_tops)])
assert np.max(np.abs(slow[:, 1] - fast[:, 1])) < 1e-6
assert np.all(slow[:, 0] > 1.1 * fast[:, 0])
law_slope = -np.sqrt(a / 0.1) / path_length
flight_fit = np.polyfit(inverse_root, slow[:, 1], 1)
assert abs(flight_fit[0] / law_slope - 1) < 1e-4
assert abs(flight_fit[1] - start / path_length) < 1e-4
times = np.array([transit_time(x, d, excess / 3)
                  for x, d in zip(tops, lowerings)])
assert np.max(np.abs(times / slow[:, 0] - 1)) < 0.01

# Source factor against a direct count of random energies and directions.
rng = np.random.default_rng(7)
for i in (0, -1):
    W = fermi + barrier - lowerings[i]
    energy = W + excess * rng.random(1000000)
    cosine = 0.98 + 0.02 * rng.random(1000000)
    counted = np.mean(energy * cosine ** 2 > W)
    counted *= excess / photons[i] * 0.02 / 2
    assert abs(counted / source(lowerings[i], excess) - 1) < 0.01
    small = excess ** 2 / (8 * W * photons[i])
    assert abs(small / source(lowerings[i], excess) - 1) < 0.03


# Full directional yield: slanted paths with conserved transverse energy.
def slanted_yield(field, delta, length, nodes=60):
    top, lowering = np.sqrt(a / field), 2 * np.sqrt(a * field)
    W = fermi + barrier - lowering
    g, w = np.polynomial.legendre.leggauss(nodes)
    s, w = (g + 1) / 2, w / 2
    total = delta * s[:, None, None]
    root = s[None, :, None]
    normal = total * root ** 2
    p = s[None, None, :]
    well = well_depth(1 - p ** 2, lowering)
    stretch = np.sqrt(1 + (total - normal) / (normal + well))
    path = top * np.sum(w * 2 * p * stretch, axis=2)
    total, root, normal = total[:, :, 0], root[:, :, 0], normal[:, :, 0]
    density = 1 / (4 * np.sqrt((W + total) * (W + normal)))
    weight = delta * w[:, None] * w[None, :] * 2 * root * total
    photon = barrier - lowering + delta
    return np.sum(weight * density * np.exp(-path / length)) / photon


def mean_stretch(lowering, delta):
    """Source-averaged path divided by top, from the angular average."""
    g, w = np.polynomial.legendre.leggauss(400)
    s, w = (g + 1) / 2, w / 2
    total, p = delta * s[:, None], s[None, :]
    well = well_depth(1 - p ** 2, lowering)
    ratio = 2 / (1 + np.sqrt(well / (total + well)))
    return np.sum(w[:, None] * 2 * s[:, None] * w * 2 * p * ratio)


sources = source(lowerings, excess)
full = np.array([slanted_yield(f, excess, path_length) for f in fields])
finer = slanted_yield(fields[0], excess, path_length, 90)
assert abs(finer / full[0] - 1) < 1e-3
stretches = np.array([mean_stretch(d, excess) for d in lowerings])
for i in (0, -1):
    weak = slanted_yield(fields[i], excess, 1e4)
    mean_path = -1e4 * np.log(weak / slanted_yield(fields[i], excess, 1e15))
    assert abs(mean_path / (tops[i] * stretches[i]) - 1) < 0.015
    lossless = slanted_yield(fields[i], excess, 1e15)
    assert abs(lossless / sources[i] - 1) < 1e-6
tiny = 1e-5
limit = 8 / 15 * np.sqrt(2 * tiny / lowerings[0])
assert abs((mean_stretch(lowerings[0], tiny) - 1) / limit - 1) < 0.1
near = np.array([slanted_yield(f, 1e-6, path_length) for f in fields])
near_length = apparent_length(np.log(near / source(lowerings, 1e-6)))
assert abs(near_length / path_length - 1) < 0.01

# Apparent path lengths under relaxed assumptions.
log_survival = -tops / path_length
length_prefactor = apparent_length(log_survival + np.log(sources))
log_slanted = np.log(full / sources)
length_slanted = apparent_length(log_slanted)
length_both = apparent_length(np.log(full))
line = np.polyval(np.polyfit(inverse_root, log_slanted, 1), inverse_root)
residual = np.max(np.abs(log_slanted - line))
fixed_photon = photons[2]
moving_excess = fixed_photon - barrier + lowerings
length_fixed = apparent_length(
    log_survival + np.log(source(lowerings, moving_excess)))
assert length_prefactor < path_length and length_slanted < path_length
assert length_fixed < 0.6 * path_length
tau = times[-1] * path_length / tops[-1]
length_time = apparent_length(-times / tau)

# Quantum transmission of the parabolic barrier top alone. Reflection in the
# rest of the barrier is left out; at this mass its effect on the apparent
# length is larger and opposite in sign.
widths = hbar * np.sqrt(lowerings / mass) / tops / (2 * np.pi)
quantum = np.array([quad(lambda n: (excess - n) / (1 + np.exp(-n / w)),
                         -30 * w, excess, limit=200)[0] / (excess ** 2 / 2)
                    for w in widths])
length_quantum = apparent_length(log_survival + np.log(quantum))


# Thermal smearing of the metal's occupied states.
def thermal_ratio(lowering):
    W = fermi + barrier - lowering
    photon = barrier - lowering + excess

    def emitted(E):
        filled = 1 / (1 + np.exp((E - W - excess) / thermal))
        return 0.5 * (1 - np.sqrt(W / E)) * filled
    value = quad(emitted, W, W + excess + 30 * thermal, limit=200)[0]
    return value / photon / source(lowering, excess)


warm = [thermal_ratio(lowerings[0]), thermal_ratio(lowerings[-1])]
assert abs(warm[0] / warm[1] - 1) < 1e-3

# Partial estimate: one collision costs one phonon and randomizes direction.
# Every electron is given the mean excess. Electrons with too little normal
# energy to pass the top, which a collision can turn into the escape cone,
# are left out, so even the sign of the change at high field is unreliable.
remaining = 2 * excess / 3 - phonon


def collision_change(top, lowering):
    def over_top(x):
        depth = well_depth(x / top, lowering)
        return 0.5 * (1 - np.sqrt(depth / (depth + remaining)))
    gained = quad(over_top, 0, top)[0] / path_length
    lost = quad(lambda x: over_top(x) * np.exp(-2 * (x - top) / path_length),
                top, top + 15 * path_length, limit=200)[0] / path_length
    return gained - lost


changes = np.array([collision_change(x, d) for x, d in zip(tops, lowerings)])
length_collision = apparent_length(log_survival + np.log(1 + changes))

# Dark tunnelling at the Fermi level, and the far electrode's image.
high = fields[-1]
turn = np.sort(np.roots([high, -barrier, a]).real)
tunnel = 2 / hbar * quad(lambda x: np.sqrt(
    2 * mass * max(potential(x, high), 0)), turn[0], turn[1], limit=200)[0]
far_image = (tops[0] / (thickness - tops[0])) ** 2

print(f"zero-field barrier {barrier:.2f} eV; excess {excess:.2f} eV")
print(f"relative permittivity: optical {eps_r:.2f}, static {eps_static:.2f}")
print(f"path length put in {path_length:.2f} nm")
print(f"metal Fermi energy {fermi:.2f} eV; film {thickness:.0f} nm")
print(f"insulator mass {mass_ratio:.2f} electron masses")
print(f"temperature {temperature:.0f} K; kT {thermal:.4f} eV")
print(f"image coefficient a {a:.5f} eV nm; cut-off x0 {start:.4f} nm")
print("field MV/cm | field^-1/2 (MV/cm)^-1/2 | top nm | lowering eV")
for row in zip(fields_mv, inverse_root, tops, lowerings):
    print("%.2f | %.4f | %.4f | %.4f" % row)
print("field MV/cm | photon eV | normal survival | slanted yield/photon")
for row in zip(fields_mv, photons, np.exp(log_survival), full):
    print("%.2f | %.4f | %.4f | %.3e" % row)
print(f"law slope {law_slope:.4f} (MV/cm)^1/2")
print(f"slope from flights {flight_fit[0]:.4f} (MV/cm)^1/2")
print("Apparent path length from slope, nm:")
print(f"  normal flights {apparent_length(slow[:, 1]):.3f}")
print(f"  normal, source prefactor left in {length_prefactor:.3f}")
print(f"  slanted, source prefactor divided out {length_slanted:.3f}")
print(f"  slanted, source prefactor left in {length_both:.3f}")
print(f"  slanted, excess 1e-6 eV {near_length:.3f}")
print(f"  normal, photon fixed at {fixed_photon:.4f} eV: {length_fixed:.3f}")
print(f"  constant loss rate in time, one normal excess {length_time:.3f}")
print(f"  quantum, parabolic top only {length_quantum:.3f}")
print(f"  partial one-collision sum, mean excess {length_collision:.3f}")
print(f"  static permittivity {path_length*np.sqrt(eps_r/eps_static):.3f}")
print(f"largest residual of slanted line {residual:.5f} in ln yield")
print("Values at lowest and highest field:")
print(f"  mean path/top {stretches[0]:.3f}, {stretches[-1]:.3f}")
print(f"  transit, normal excess {excess/3:.2f} eV: "
      f"{slow[0, 0]:.2f}, {slow[-1, 0]:.2f} fs")
print(f"  transit, normal excess {excess:.2f} eV: "
      f"{fast[0, 0]:.2f}, {fast[-1, 0]:.2f} fs")
print(f"  quantum width {widths[0]:.4f}, {widths[-1]:.4f} eV")
print(f"  parabolic-top source factor {quantum[0]:.4f}, {quantum[-1]:.4f}")
print(f"  thermal source factor {warm[0]:.4f}, {warm[1]:.4f}")
print(f"  partial collision change {changes[0]:.4f}, {changes[-1]:.4f}")
print(f"phonon {phonon:.2f} eV; period {2*np.pi*hbar/phonon:.1f} fs")
print(f"dark tunnelling exponent at highest field {tunnel:.0f}")
print(f"highest field/rough breakdown field {fields_mv[-1]/breakdown:.2f}")
print(f"far/near image force at lowest field {far_image:.4f}")
print("all tests passed")
```

It prints:

```
zero-field barrier 3.70 eV; excess 0.30 eV
relative permittivity: optical 2.10, static 3.90
path length put in 3.00 nm
metal Fermi energy 9.00 eV; film 50 nm
insulator mass 0.50 electron masses
temperature 300 K; kT 0.0259 eV
image coefficient a 0.17142 eV nm; cut-off x0 0.0135 nm
field MV/cm | field^-1/2 (MV/cm)^-1/2 | top nm | lowering eV
0.25 | 2.0000 | 2.6186 | 0.1309
0.35 | 1.6903 | 2.2131 | 0.1549
0.50 | 1.4142 | 1.8516 | 0.1852
0.70 | 1.1952 | 1.5649 | 0.2191
1.00 | 1.0000 | 1.3093 | 0.2619
field MV/cm | photon eV | normal survival | slanted yield/photon
0.25 | 3.8691 | 0.4178 | 6.936e-05
0.35 | 3.8451 | 0.4782 | 8.417e-05
0.50 | 3.8148 | 0.5394 | 1.005e-04
0.70 | 3.7809 | 0.5935 | 1.161e-04
1.00 | 3.7381 | 0.6463 | 1.328e-04
law slope -0.4364 (MV/cm)^1/2
slope from flights -0.4364 (MV/cm)^1/2
Apparent path length from slope, nm:
  normal flights 3.000
  normal, source prefactor left in 2.727
  slanted, source prefactor divided out 2.165
  slanted, source prefactor left in 2.019
  slanted, excess 1e-6 eV 2.992
  normal, photon fixed at 3.8148 eV: 1.018
  constant loss rate in time, one normal excess 2.496
  quantum, parabolic top only 2.884
  partial one-collision sum, mean excess 3.369
  static permittivity 2.201
largest residual of slanted line 0.00100 in ln yield
Values at lowest and highest field:
  mean path/top 1.460, 1.384
  transit, normal excess 0.10 eV: 7.67, 3.48 fs
  transit, normal excess 0.30 eV: 4.95, 2.32 fs
  quantum width 0.0086, 0.0243 eV
  parabolic-top source factor 1.0027, 1.0216
  thermal source factor 1.0239, 1.0239
  partial collision change 0.0264, -0.0210
phonon 0.15 eV; period 27.6 fs
dark tunnelling exponent at highest field 340
highest field/rough breakdown field 0.10
far/near image force at lowest field 0.0031
all tests passed
```
